**Electrons hidden from a Hall measurement by surface band bending in silicon**

The program tests the hidden sheet density ΔN = √{(2εN/q)[V − V_t(1 − e^(−V/V_t))]}, where N is the ionized donor density, V the surface band bending in volts, ε the permittivity, q the elementary charge and V_t = kT/q. It asserts that this formula agrees with a finite-difference solution of the nonlinear Poisson equation for four combinations of doping and bending; the largest relative difference is 3.9×10⁻⁶. It also sums the Drude conductivity tensors of thin slices and asserts that, for uniform mobility, the Hall reading equals the donor dose minus ΔN. Further assertions cover the low-field formula for a graded mobility, Gauss's law at the surface, and the unchanged deficit when the layer thickness is doubled. For N = 10¹⁸ cm⁻³ and 0.5 eV at 300 K, the output gives 2.54×10¹² cm⁻² for full depletion and 2.48×10¹² cm⁻² with the thermal tail. A 100 nm layer with 10¹³ cm⁻² active donors then reads 7.52×10¹² cm⁻², an apparent activation of 75%. The output also sizes several neglected effects; of the changes it prints, those from incomplete donor ionization and a Hall factor of 1.1 are the largest. Its junction bound covers only the net loss of mobile electrons. Electrons that spill into a substrate of higher mobility can lower the Hall reading by more than this bound.

## Program and output

```python
"""Electrons hidden from a Hall measurement by surface band bending in n-type Si.

Result under test: a layer with N ionized donors per volume and upward surface
bending V (volts) lacks, per unit area,
    deficit = sqrt(2 eps N / q * (V - Vt*(1 - exp(-V/Vt)))),   Vt = kT/q,
mobile electrons; full depletion gives sqrt(2 eps N V / q).
Lengths are in cm, densities in cm^-3 or cm^-2, potentials in volts.
u is the upward band bending divided by kT; z is depth below the surface.
The formula is compared with a finite-difference Poisson solution, and the Hall
reading is computed from the summed Drude conductivity tensors of thin slices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
temperature = 300.0
Vt = const.k * temperature / q
eps_rel = 11.7                         # rough typical value for silicon
eps = eps_rel * const.epsilon_0 / 100  # F/cm
N = 1e18
V = 0.5
thickness = 100e-7
mobility = 250.0                       # cm^2/(V s), rough typical value
field_B = 0.5                          # tesla
gap = 1.12                             # eV, rough
ni = 1e10                              # cm^-3, rough
N_substrate = 1e15
donor_binding = 0.045                  # eV, isolated phosphorus, rough
mass_long, mass_trans = 0.92, 0.19     # electron valley masses, rough


def deficit_full(doping, bending):
    return np.sqrt(2 * eps * doping * bending / q)


def deficit_formula(doping, bending, vt=Vt):
    tail = vt * (1 - np.exp(-bending / vt))
    return np.sqrt(2 * eps * doping * (bending - tail) / q)


def boltzmann_charge(u):
    """Net charge (donors minus electrons) over doping, and its u-derivative."""
    return 1 - np.exp(-u), np.exp(-u)


def solve_poisson(doping, bending, depth, charge=boltzmann_charge, start=None):
    """Newton solution of u'' = charge(u)/L^2, u(0)=V/Vt, u(depth)=0."""
    z = np.linspace(0, depth, 2001)
    step = z[1] - z[0]
    factor = step**2 * q * doping / (eps * Vt)
    if start is None:
        width = deficit_full(doping, bending) / doping
        u = bending / Vt * np.clip(1 - z / width, 0, None)**2
    else:
        u = start.copy()
    u[0], u[-1] = bending / Vt, 0.0
    for _ in range(100):
        c, dc = charge(u)
        residual = u[:-2] - 2 * u[1:-1] + u[2:] - factor * c[1:-1]
        bands = np.ones((3, len(u) - 2))
        bands[1] = -2 - factor * dc[1:-1]
        change = solve_banded((1, 1), bands, -residual)
        u[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            return z, u
    raise RuntimeError("Poisson iteration did not converge")


# Closed formula against the numerical carrier profile
worst = 0.0
for doping, bending, depth in [(1e18, 0.5, 100e-7), (1e18, 0.05, 100e-7),
                               (1e18, 0.3, 100e-7), (1e17, 0.5, 400e-7)]:
    z, u = solve_poisson(doping, bending, depth)
    numerical = trapezoid(doping * (1 - np.exp(-u)), z)
    error = abs(numerical / deficit_formula(doping, bending) - 1)
    worst = max(worst, error)
    assert error < 5e-4                # grid error of second order
# Full depletion must fail clearly when the bending is only a few Vt
small_ratio = deficit_full(N, 0.05) / deficit_formula(N, 0.05)
assert small_ratio > 1.3

z, u = solve_poisson(N, V, thickness)
n = N * np.exp(-u)
step = z[1] - z[0]
hidden_numeric = trapezoid(N - n, z)
hidden = deficit_formula(N, V)
hidden_full = deficit_full(N, V)
width = hidden_full / N
assert abs(hidden / 2.5e12 - 1) < 0.03
assert abs(hidden_full / 2.5e12 - 1) < 0.03

# Surface field from the slope of the numerical potential, and Gauss's law
surface_field = Vt * (3 * u[0] - 4 * u[1] + u[2]) / (2 * step)
assert abs(eps * surface_field / q / hidden_numeric - 1) < 1e-3

# The deficit is a fixed offset: doubling the thickness leaves it unchanged
z2, u2 = solve_poisson(N, V, 2 * thickness)
hidden_thick = trapezoid(N * (1 - np.exp(-u2)), z2)
assert abs(hidden_thick / hidden_numeric - 1) < 1e-3


def hall_reading(slice_density, slice_mobility):
    """Sheet density inferred from the Hall resistance of parallel slices."""
    b = field_B * 1e-4                 # V s/cm^2
    rho = np.empty((len(slice_density), 2, 2))
    rho[:, 0, 0] = rho[:, 1, 1] = 1 / (q * slice_density * slice_mobility)
    rho[:, 0, 1] = b / (q * slice_density)
    rho[:, 1, 0] = -rho[:, 0, 1]
    total = np.linalg.inv(np.linalg.inv(rho).sum(axis=0))
    return b / (q * total[0, 1])


dose = N * thickness
slices = 0.5 * (n[1:] + n[:-1]) * step
middle = 0.5 * (z[1:] + z[:-1])
reading = hall_reading(slices, np.full(len(slices), mobility))
assert abs(reading / (dose - hidden) - 1) < 5e-4

# Mobility rising linearly from 0.8 to 1.2 of its mean value through the layer
graded = mobility * (0.8 + 0.4 * middle / thickness)
reading_graded = hall_reading(slices, graded)
weighted = np.sum(slices * graded)**2 / np.sum(slices * graded**2)
assert abs(reading_graded / weighted - 1) < 1e-3
assert reading_graded < reading

# Fermi-Dirac statistics: fugacity series, valid since the fugacity is small
valley_mass = (mass_long * mass_trans**2)**(1 / 3) * const.m_e
Nc = 6 * 2 * (2 * np.pi * valley_mass * const.k * temperature
              / const.h**2)**1.5 * 1e-6


def fermi_sum(fugacity, power):
    return sum((-1)**(k + 1) * fugacity**k / k**power for k in range(1, 10))


fugacity = brentq(lambda x: Nc * fermi_sum(x, 1.5) - N, 1e-6, 0.5)


def fermi_charge(w):
    x = fugacity * np.exp(-w)
    return 1 - Nc * fermi_sum(x, 1.5) / N, Nc * fermi_sum(x, 0.5) / N


zf, uf = solve_poisson(N, V, thickness, fermi_charge, u)
hidden_fermi = trapezoid(N * fermi_charge(uf)[0], zf)
assert abs(hidden_fermi / hidden_numeric - 1) < 0.01

# Incomplete ionization: isolated donor level with spin degeneracy two
n_one = 0.5 * Nc * np.exp(-donor_binding / Vt)
n_bulk = brentq(lambda x: x - N / (1 + x / n_one), 0, N)


def partial_charge(w):
    electrons = n_bulk * np.exp(-w)
    r = electrons / n_one
    return (1 / (1 + r) - electrons / N,
            r / (1 + r)**2 + electrons / N)


zp, up = solve_poisson(N, V, thickness, partial_charge, u)
hidden_partial = trapezoid(n_bulk * (1 - np.exp(-up)), zp)
assert hidden_partial < hidden_numeric

# Other neglected effects
surface_holes = ni**2 / N * np.exp(V / Vt)
assert surface_holes < 1e-3 * N
built_in = Vt * np.log(N * N_substrate / ni**2)
junction_bound = deficit_full(N_substrate, built_in)
assert junction_bound < 0.1 * hidden
hidden_cold = deficit_formula(N, V, Vt * 250 / temperature)
hidden_warm = deficit_formula(N, V, Vt * 350 / temperature)
hall_factor_shift = reading - reading / 1.1
fermi_depth = -Vt * np.log(fugacity)
debye = np.sqrt(eps * Vt / (q * N))
assert V < gap

print(f"Temperature: {temperature:.0f} K")
print(f"Thermal voltage: {Vt*1e3:.2f} mV")
print(f"Relative permittivity: {eps_rel:.1f}")
print(f"Permittivity: {eps:.4e} F/cm")
print(f"Active donor density: {N:.2e} cm^-3")
print(f"Surface band bending: {V:.2f} eV")
print(f"Layer thickness: {thickness*1e7:.0f} nm")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Magnetic field: {field_B:.2f} T")
print(f"Depletion width: {width*1e7:.2f} nm")
print(f"Debye length: {debye*1e7:.2f} nm")
print(f"Hidden, full depletion: {hidden_full:.4e} cm^-2")
print(f"Hidden, with thermal tail: {hidden:.4e} cm^-2")
print(f"Hidden, numerical Poisson: {hidden_numeric:.4e} cm^-2")
print(f"Tail correction: {100*(hidden/hidden_full-1):.2f} %")
print(f"Largest formula error in tests: {worst:.1e} (relative)")
print(f"Full depletion / formula at 0.05 eV: {small_ratio:.3f}")
print(f"Surface field: {surface_field/1e6:.3f} MV/cm")
print(f"Active dose of layer: {dose:.3e} cm^-2")
print(f"Hall reading: {reading:.4e} cm^-2")
print(f"Apparent activation: {100*reading/dose:.1f} %")
print(f"Hidden, layer twice as thick: {hidden_thick:.4e} cm^-2")
print(f"Reading, graded mobility: {reading_graded:.4e} cm^-2")
print(f"Reading drop from grading: {reading-reading_graded:.2e} cm^-2")
print(f"Reading drop, Hall factor 1.1: {hall_factor_shift:.2e} cm^-2")
print(f"Conduction density of states: {Nc:.3e} cm^-3")
print(f"Fermi level below band, bulk: {fermi_depth:.3f} eV")
print(f"Fermi level below band, surface: {fermi_depth+V:.3f} eV")
print(f"Fermi-Dirac change: {100*(hidden_fermi/hidden_numeric-1):.3f} %")
print(f"Donor binding energy: {donor_binding*1e3:.0f} meV")
print(f"Ionized share, isolated level: {100*n_bulk/N:.1f} %")
print(f"Hidden, isolated level: {hidden_partial:.3e} cm^-2")
print(f"Intrinsic density: {ni:.1e} cm^-3")
print(f"Surface hole density: {surface_holes:.2e} cm^-3")
print(f"Substrate acceptors: {N_substrate:.1e} cm^-3")
print(f"Junction built-in voltage: {built_in:.3f} V")
print(f"Net electron loss at junction, bound: {junction_bound:.2e} cm^-2")
print(f"Hidden at 250 K: {hidden_cold:.4e} cm^-2")
print(f"Hidden at 350 K: {hidden_warm:.4e} cm^-2")
print(f"Silicon gap: {gap:.2f} eV")
print(f"Mean donor spacing: {N**(-1/3)*1e7:.1f} nm")
print("all good")
```

It prints:

```
Temperature: 300 K
Thermal voltage: 25.85 mV
Relative permittivity: 11.7
Permittivity: 1.0359e-12 F/cm
Active donor density: 1.00e+18 cm^-3
Surface band bending: 0.50 eV
Layer thickness: 100 nm
Mobility: 250 cm2/Vs
Magnetic field: 0.50 T
Depletion width: 25.43 nm
Debye length: 4.09 nm
Hidden, full depletion: 2.5428e+12 cm^-2
Hidden, with thermal tail: 2.4762e+12 cm^-2
Hidden, numerical Poisson: 2.4762e+12 cm^-2
Tail correction: -2.62 %
Largest formula error in tests: 3.9e-06 (relative)
Full depletion / formula at 0.05 eV: 1.339
Surface field: 0.383 MV/cm
Active dose of layer: 1.000e+13 cm^-2
Hall reading: 7.5238e+12 cm^-2
Apparent activation: 75.2 %
Hidden, layer twice as thick: 2.4762e+12 cm^-2
Reading, graded mobility: 7.4708e+12 cm^-2
Reading drop from grading: 5.30e+10 cm^-2
Reading drop, Hall factor 1.1: 6.84e+11 cm^-2
Conduction density of states: 2.744e+19 cm^-3
Fermi level below band, bulk: 0.085 eV
Fermi level below band, surface: 0.585 eV
Fermi-Dirac change: -0.018 %
Donor binding energy: 45 meV
Ionized share, isolated level: 76.0 %
Hidden, isolated level: 1.896e+12 cm^-2
Intrinsic density: 1.0e+10 cm^-3
Surface hole density: 2.51e+10 cm^-3
Substrate acceptors: 1.0e+15 cm^-3
Junction built-in voltage: 0.774 V
Net electron loss at junction, bound: 1.00e+11 cm^-2
Hidden at 250 K: 2.4874e+12 cm^-2
Hidden at 350 K: 2.4649e+12 cm^-2
Silicon gap: 1.12 eV
Mean donor spacing: 10.0 nm
all good
```
